# How a Metallic Gate Reshapes the LO Phonon of a Polar Monolayer: test program

```python
# RESULT UNDER TEST
# A polar monolayer at height d above a perfect metal has
#   w_LO^2 - w_TO^2 = 2 S q / (eps_a + eps_s*coth(q d) + 2 r0 q),
# which tends to 2 S d q^2 / eps_s at small q; without the gate coth -> 1
# and the rise is linear in q.
#   q      in-plane wavevector        d      layer-to-metal distance
#   eps_a  permittivity above         eps_s  permittivity of the spacer
#   S      Z^2 e^2 / (2 eps0 mu A): Born charge Z, reduced mass mu, cell area A
#   r0     half the clamped-ion 2D polarizability over eps0 (a length)
# In the example S is multiplied by hbar^2 and given in meV^2 nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded


def squared_rise(q, S, r0, d, eps_a, eps_s):
    """w_LO^2 - w_TO^2; d = inf means no gate."""
    return 2*S*q/(eps_a + eps_s/np.tanh(q*d) + 2*r0*q)


def local_exponent(q, *parameters):
    step = 1e-4
    up = squared_rise(q*np.exp(step), *parameters)
    down = squared_rise(q*np.exp(-step), *parameters)
    return np.log(up/down)/(2*step)


# ---- Test: explicit lattice of polarizable dipoles with image dipoles ----
# Square lattice, spacing 1, Gaussian units, mass 1, bare charge 1.
def dipole_profiles(d, reach=1800):
    """Field along x of x-dipoles, summed over lines normal to x and to y."""
    n = np.arange(reach + 1.0)
    weight = np.where(n == 0, 1.0, 2.0)
    x2 = n[:, None]**2
    r2 = x2 + n[None, :]**2
    image_r2 = r2 + 4*d**2
    r2[0, 0] = 1.0
    field = (3*x2 - r2)/(r2*r2*np.sqrt(r2))
    field[0, 0] = 0.0                      # no direct self-field
    field -= (3*x2 - image_r2)/(image_r2**2*np.sqrt(image_r2))
    field *= weight[:, None]*weight[None, :]
    return n, field.sum(axis=1), field.sum(axis=0)


bare_alpha = 0.12
scaled_wavevectors = np.array([0.2, 0.5, 1.0])      # values of q*d
lattice_errors = []
transverse_ratio = 0.0
for distance in (16.0, 32.0):
    n, profile_L, profile_T = dipole_profiles(distance)
    D0 = profile_L.sum()
    dressing = 1/(1 - bare_alpha*D0)
    errors = []
    for qd in scaled_wavevectors:
        q = qd/distance
        D_L = np.sum(profile_L*np.cos(q*n))
        D_T = np.sum(profile_T*np.cos(q*n))
        rise_L = D0*dressing - D_L/(1 - bare_alpha*D_L)
        rise_T = D0*dressing - D_T/(1 - bare_alpha*D_T)
        predicted = squared_rise(q, 2*np.pi*dressing**2,
                                 2*np.pi*bare_alpha*dressing,
                                 distance, 1.0, 1.0)
        errors.append(rise_L/predicted - 1)
        transverse_ratio = max(transverse_ratio, abs(rise_T/rise_L))
    lattice_errors.append(np.array(errors))
# Lattice discreteness gives an error of order spacing/distance at fixed q*d;
# it must be small and vanish on extrapolation to large distance.
extrapolated = 2*lattice_errors[1] - lattice_errors[0]
assert np.max(np.abs(lattice_errors[1])) < 0.03
assert np.max(np.abs(extrapolated)) < 0.005
assert transverse_ratio < 0.02


# ---- Test: electrostatic potential from finite differences ----
def sheet_potential(q, layers, eps_above, step):
    """eps0*potential per unit sheet charge; layers = (thickness, eps) upward."""
    below = np.concatenate([np.full(int(round(t/step)), e) for t, e in layers])
    above = np.full(int(round(20/q/step)), eps_above)
    eps = np.concatenate([below, above])
    diagonal = (eps[:-1] + eps[1:])*(1/step + q*q*step/2)
    bands = np.zeros((3, len(diagonal)))
    bands[1] = diagonal
    bands[0, 1:] = -eps[1:-1]/step
    bands[2, :-1] = -eps[1:-1]/step
    source = np.zeros(len(diagonal))
    sheet = len(below) - 1
    source[sheet] = 1.0
    return solve_banded((1, 1), bands, source)[sheet]


for q in (0.3, 1.0, 3.0):
    for eps_pair in ((1.0, 1.0), (1.0, 4.0), (3.0, 2.0)):
        numeric = sheet_potential(q, [(1.0, eps_pair[1])], eps_pair[0], 0.005)
        formula = 1/(q*(eps_pair[0] + eps_pair[1]/np.tanh(q)))
        assert abs(numeric/formula - 1) < 2e-4

# ---- Test: small-q series and the error bound of the quadratic law ----
qs, Ss, rs, ds, eas, ess = sp.symbols('q S r d a s', positive=True)
symbolic = 2*Ss*qs*sp.sinh(qs*ds)/((eas + 2*rs*qs)*sp.sinh(qs*ds)
                                   + ess*sp.cosh(qs*ds))
series = sp.expand(sp.series(symbolic, qs, 0, 4).removeO())
assert sp.simplify(series.coeff(qs, 1)) == 0
assert sp.simplify(series.coeff(qs, 2) - 2*Ss*ds/ess) == 0
assert sp.simplify(series.coeff(qs, 3) + 2*Ss*ds**2*eas/ess**2) == 0
rng = np.random.default_rng(4)
for _ in range(2000):
    qd, r_over_d = 10**rng.uniform(-2, 1), 10**rng.uniform(-2, 2)
    ea, es = rng.uniform(1, 10, 2)
    shortfall = 1 - squared_rise(qd, 1, r_over_d, 1, ea, es)/(2*qd**2/es)
    bound = qd*(ea + 2*r_over_d*qd)/es + qd**2/3
    assert 0 <= shortfall <= bound

# ---- Example: BN monolayer / CaF2 spacer / metal, rough typical values ----
born_charge, lattice_nm, mass_B, mass_N = 2.7, 0.25, 10.8, 14.0
TO_meV, r0, d, eps_a, eps_s = 170.0, 0.7, 10.0, 1.0, 1.8
metal_density = 6e28             # electrons per m^3
gap_nm, linewidth_meV = 0.3, 1.0
area = np.sqrt(3)/2*(lattice_nm*1e-9)**2
mass_unit = const.atomic_mass
mu = mass_B*mass_N/(mass_B + mass_N)*mass_unit
meV = const.e*1e-3
S_SI = (born_charge*const.e)**2/(2*const.epsilon_0*mu*area)
S = S_SI*(const.hbar/meV)**2*1e9           # meV^2 nm
hbar_c = const.hbar*const.c/meV*1e9        # meV nm
plasma_meV = const.hbar*np.sqrt(metal_density*const.e**2
                                / (const.epsilon_0*const.m_e))/meV
fermi_J = const.hbar**2*(3*np.pi**2*metal_density)**(2/3)/(2*const.m_e)
screening_nm = 1e9*np.sqrt(2*const.epsilon_0*fermi_J
                           / (3*metal_density*const.e**2))
gated = (S, r0, d, eps_a, eps_s)
free = (S, r0, np.inf, eps_a, eps_s)


def LO_shift(rise):
    return np.sqrt(TO_meV**2 + rise) - TO_meV


# ---- Test: two-atom dynamical matrix with the numerical potential ----
for q in (0.02, 0.1):
    potential_nm = sheet_potential(q, [(d, eps_s)], eps_a, 0.05)
    longitudinal = q*q*potential_nm/(1 + 2*r0*q*q*potential_nm)   # 1/nm
    spring = mu*(TO_meV*meV/const.hbar)**2
    charges = np.array([born_charge, -born_charge])*const.e
    force = spring*np.array([[1, -1], [-1, 1]])
    force = force + np.outer(charges, charges)*longitudinal*1e9/(
        const.epsilon_0*area)
    masses = np.array([mass_B, mass_N])*mass_unit
    dynamical = force/np.sqrt(np.outer(masses, masses))
    top = np.linalg.eigvalsh(dynamical)[-1]*(const.hbar/meV)**2
    assert abs((top - TO_meV**2)/squared_rise(q, *gated) - 1) < 1e-3


# ---- Retardation and field penetration into a Drude metal ----
def sheet_admittance(q, k, eps_metal):
    """Length a in P = -eps0*a*E for TM fields, k = w/c."""
    kappa_a, kappa_s, kappa_m = [np.sqrt(q*q - e*k*k)
                                 for e in (eps_a, eps_s, eps_metal)]
    spacer, metal = eps_s/kappa_s, eps_metal/kappa_m
    t = np.tanh(kappa_s*d)
    return eps_a/kappa_a + spacer*(metal + spacer*t)/(spacer + metal*t)


def integrated_admittance(q, k, eps_metal):
    """Same length by integrating the curl equations through the stack."""
    def integrate(start, thickness, eps):
        def curl(z, y):                    # y = (E_x, scaled H_y)
            return [(q*q - eps*k*k)*y[1]/eps, eps*y[0]]
        return solve_ivp(curl, (0, thickness), start, method='DOP853',
                         rtol=1e-10, atol=1e-14).y[:, -1]
    metal_depth = 12/np.sqrt(q*q - eps_metal*k*k)
    lower = integrate(integrate([0, 1], metal_depth, eps_metal), d, eps_s)
    upper = integrate([0, 1], -12/np.sqrt(q*q - eps_a*k*k), eps_a)
    return lower[1]/lower[0] - upper[1]/upper[0]


def full_optical_rise(q):
    rise = squared_rise(q, *gated)
    for _ in range(30):
        energy = np.sqrt(TO_meV**2 + rise)
        eps_metal = 1 - (plasma_meV/energy)**2
        rise = 2*S/(sheet_admittance(q, energy/hbar_c, eps_metal) + 2*r0)
    return rise


k_TO = TO_meV/hbar_c
eps_metal_TO = 1 - (plasma_meV/TO_meV)**2
for q in (0.005, 0.02, 0.05):
    numeric = integrated_admittance(q, k_TO, eps_metal_TO)
    assert abs(numeric/sheet_admittance(q, k_TO, eps_metal_TO) - 1) < 1e-6

# ---- Interface gap: capacitors in series at small q ----
def gap_gain(q):
    with_gap = sheet_potential(q, [(d, eps_s), (gap_nm, 1.0)], eps_a, 0.1)
    return with_gap/sheet_potential(q, [(d, eps_s)], eps_a, 0.1) - 1


assert abs(gap_gain(0.001) - gap_nm*eps_s/d) < 1e-3

# ---- Printed numbers ----
print("TESTS")
print(f"lattice sum, error at d=16 spacings: {np.max(abs(lattice_errors[0])):.4f}")
print(f"lattice sum, error at d=32 spacings: {np.max(abs(lattice_errors[1])):.4f}")
print(f"lattice sum, error extrapolated: {np.max(abs(extrapolated)):.5f}")
print(f"largest TO/LO ratio of squared shifts: {transverse_ratio:.5f}")
print("INPUTS (rough typical values)")
print(f"Born charge {born_charge} e, lattice constant {lattice_nm} nm")
print(f"masses {mass_B} and {mass_N} u, TO energy {TO_meV} meV")
print(f"r0 {r0} nm, gate distance d {d} nm")
print(f"permittivity above {eps_a}, spacer at phonon energy {eps_s}")
print(f"metal electron density {metal_density*1e-6:.1e} cm^-3")
print(f"interface gap {gap_nm} nm, phonon linewidth {linewidth_meV} meV")
print("DERIVED")
print(f"cell area {area*1e18:.5f} nm^2, reduced mass {mu/mass_unit:.4f} u")
print(f"S = {S_SI:.4e} m/s^2; hbar^2 S = {S:.1f} meV^2 nm")
print(f"ungated linear coefficient {2*S/(eps_a+eps_s):.1f} meV^2 nm")
quadratic = 2*S*d/eps_s
print(f"gated quadratic coefficient {quadratic:.0f} meV^2 nm^2")
print(f"1/(2d) = {1/(2*d):.4f} nm^-1")
print(f"upper end of linear law {(eps_a+eps_s)/(2*r0):.3f} nm^-1")
print(f"second condition sqrt(eps_s/(2 r0 d)) = {np.sqrt(eps_s/(2*r0*d)):.3f} nm^-1")
print("SQUARED RISE in meV^2: q(nm^-1), no gate, gate, quadratic law")
q_list = (0.005, 0.01, 0.02, 0.05, 0.2)
for q in q_list:
    print(f"{q:6.3f} {squared_rise(q, *free):10.3f} "
          f"{squared_rise(q, *gated):10.3f} {quadratic*q*q:10.3f}")
print("EXPONENT no gate, gate; LO SHIFT in meV no gate, gate")
for q in q_list:
    print(f"{q:6.3f} {local_exponent(q, *free):7.3f} "
          f"{local_exponent(q, *gated):7.3f} "
          f"{LO_shift(squared_rise(q, *free)):9.4f} "
          f"{LO_shift(squared_rise(q, *gated)):9.4f}")
print("NEGLECTED EFFECTS")
print(f"light line w/c at TO energy {k_TO:.3e} nm^-1")
print(f"metal plasma energy {plasma_meV/1e3:.2f} eV, skin depth "
      f"{hbar_c/plasma_meV:.1f} nm")
# LO rise above the fixed electrostatic TO energy. The TO branch drops too,
# so the LO-TO separation changes less: by about a tenth as much at
# q = 0.005 nm^-1, but by more than half as much at 0.05 nm^-1.
for q in q_list[:4]:
    change = full_optical_rise(q)/squared_rise(q, *gated) - 1
    print(f"retardation + real metal, LO above fixed TO, q={q:.3f} nm^-1: {100*change:.2f} %")
print(f"interface gap, q=0.01 nm^-1: {100*gap_gain(0.01):.2f} % of potential")
# Thomas-Fermi estimate with a hard metal edge. Electron spill-out puts the
# induced charge outside the edge, which reverses the sign of the correction.
print(f"Thomas-Fermi length {screening_nm:.4f} nm, without spill-out adds about "
      f"{100*screening_nm*eps_s/d:.2f} %")
mechanical = TO_meV**2*lattice_nm**2/4
print(f"short-range q^2 scale {mechanical:.0f} meV^2 nm^2, "
      f"{100*mechanical/quadratic:.2f} % of gated coefficient")
gate_change = (LO_shift(squared_rise(0.05, *free))
               - LO_shift(squared_rise(0.05, *gated)))
print(f"gate lowers LO at q=0.05 nm^-1 by {gate_change:.3f} meV, "
      f"{gate_change/linewidth_meV:.2f} linewidths")
print("SECOND CONDITION: vacuum, r0 = 100 d, q = 0.1/(2d)")
broken = squared_rise(0.05, 1, 100, 1, 1, 1)/(2*0.05**2)
print(f"true rise / quadratic law = {broken:.3f}")
print("no test failed")
```

It prints:

```
TESTS
lattice sum, error at d=16 spacings: 0.0088
lattice sum, error at d=32 spacings: 0.0046
lattice sum, error extrapolated: 0.00039
largest TO/LO ratio of squared shifts: 0.00185
INPUTS (rough typical values)
Born charge 2.7 e, lattice constant 0.25 nm
masses 10.8 and 14.0 u, TO energy 170.0 meV
r0 0.7 nm, gate distance d 10.0 nm
permittivity above 1.0, spacer at phonon energy 1.8
metal electron density 6.0e+22 cm^-3
interface gap 0.3 nm, phonon linewidth 1.0 meV
DERIVED
cell area 0.05413 nm^2, reduced mass 6.0968 u
S = 1.9285e+19 m/s^2; hbar^2 S = 8354.9 meV^2 nm
ungated linear coefficient 5967.8 meV^2 nm
gated quadratic coefficient 92832 meV^2 nm^2
1/(2d) = 0.0500 nm^-1
upper end of linear law 2.000 nm^-1
second condition sqrt(eps_s/(2 r0 d)) = 0.359 nm^-1
SQUARED RISE in meV^2: q(nm^-1), no gate, gate, quadratic law
 0.005     29.765      2.256      2.321
 0.010     59.381      8.761      9.283
 0.020    118.174     32.933     37.133
 0.050    291.112    168.272    232.081
 0.200   1085.052   1061.895   3713.289
EXPONENT no gate, gate; LO SHIFT in meV no gate, gate
 0.005   0.998   1.971    0.0875    0.0066
 0.010   0.995   1.940    0.1746    0.0258
 0.020   0.990   1.872    0.3472    0.0968
 0.050   0.976   1.653    0.8541    0.4942
 0.200   0.909   0.998    3.1619    3.0950
NEGLECTED EFFECTS
light line w/c at TO energy 8.615e-04 nm^-1
metal plasma energy 9.10 eV, skin depth 21.7 nm
retardation + real metal, LO above fixed TO, q=0.005 nm^-1: -16.63 %
retardation + real metal, LO above fixed TO, q=0.010 nm^-1: -4.08 %
retardation + real metal, LO above fixed TO, q=0.020 nm^-1: -1.00 %
retardation + real metal, LO above fixed TO, q=0.050 nm^-1: -0.16 %
interface gap, q=0.01 nm^-1: 5.10 % of potential
Thomas-Fermi length 0.0586 nm, without spill-out adds about 1.05 %
short-range q^2 scale 452 meV^2 nm^2, 0.49 % of gated coefficient
gate lowers LO at q=0.05 nm^-1 by 0.360 meV, 0.36 linewidths
SECOND CONDITION: vacuum, r0 = 100 d, q = 0.1/(2d)
true rise / quadratic law = 0.645
no test failed
```
